# Line-of-Sight Escape of Secondary Electrons from a Trench Floor: test program

```python
"""
Escape of cosine-law electrons from the floor centre of an infinite trench.
Result under test: F = w / sqrt(w^2 + 4 h^2)
  w, h : trench width and depth (nm); walls absorb, flights are straight
  x across the trench, y along it, z upward from the floor
  a    : direction angle projected on the x-z plane, from the normal
  b    : tilt of the direction along the trench
Neglected effects are sized for the same trench at the end.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad


def centre_formula(w, h):
    return w / np.sqrt(w**2 + 4 * h**2)


def offset_formula(x, w, h):
    s1, s2 = w / 2 - x, w / 2 + x
    return 0.5 * (s1 / np.hypot(s1, h) + s2 / np.hypot(s2, h))


# Direct sum over directions of the hemisphere (midpoint grid)
n_theta, n_phi = 2000, 1200
d_theta, d_phi = np.pi / 2 / n_theta, 2 * np.pi / n_phi
theta = ((np.arange(n_theta) + 0.5) * d_theta)[:, None]
phi = ((np.arange(n_phi) + 0.5) * d_phi)[None, :]
ux = np.sin(theta) * np.cos(phi)
uy = np.sin(theta) * np.sin(phi)
uz = np.cos(theta) * np.ones_like(phi)
solid = np.sin(theta) * d_theta * d_phi * np.ones_like(phi)
cosine_weight = solid * uz / np.pi
isotropic_weight = solid / (2 * np.pi)
GRID_TOL = 3e-4  # jagged edge of the accepted region on the grid


def direct_sum(accepted, weight=cosine_weight):
    return float(np.sum(weight[accepted]))


assert abs(np.sum(cosine_weight) - 1) < 1e-5

# Area element and marginal law by symbolic algebra
a, b = sp.symbols("a b", real=True)
n_vec = sp.Matrix([sp.cos(b) * sp.sin(a), sp.sin(b), sp.cos(b) * sp.cos(a)])
cross = n_vec.diff(a).cross(n_vec.diff(b))
assert sp.simplify(cross.dot(cross) - sp.cos(b)**2) == 0
tilt_integral = sp.integrate(sp.cos(b)**2, (b, -sp.pi / 2, sp.pi / 2))
assert sp.simplify(tilt_integral - sp.pi / 2) == 0

# Projected-angle law: cumulative probability is (1 + sin a)/2
projected = np.arctan2(ux, uz)
for angle in (-0.9, -0.2, 0.5, 1.1):
    assert abs(direct_sum(projected < angle)
               - (1 + np.sin(angle)) / 2) < GRID_TOL

# Escape fraction for shallow, medium and deep trenches
for wt, ht in ((700., 1200.), (500., 100.), (300., 300.), (100., 500.)):
    found = direct_sum(np.abs(ux) * ht < uz * wt / 2)
    assert abs(found - centre_formula(wt, ht)) < GRID_TOL

# Worked trench
w, h = 700.0, 1200.0
F = centre_formula(w, h)
F_sum = direct_sum(np.abs(ux) * h < uz * w / 2)
a_max = np.arctan(w / (2 * h))
deep = w / (2 * h)
F_iso = 2 * a_max / np.pi
assert abs(direct_sum(np.abs(ux) * h < uz * w / 2, isotropic_weight)
           - F_iso) < GRID_TOL
assert abs(centre_formula(1., 1000.) / (1 / 2000.) - 1) < 1e-6
assert abs(centre_formula(1000., 1.) - 1) < 1e-5

# Off-centre emission and floor average
x_off = 200.0
F_off = offset_formula(x_off, w, h)
x_top = x_off + h * ux / uz
assert abs(direct_sum(np.abs(x_top) < w / 2) - F_off) < GRID_TOL
F_mean = (np.hypot(w, h) - h) / w
mean_quad = quad(lambda x: offset_formula(x, w, h), -w / 2, w / 2)[0] / w
assert abs(F_mean - mean_quad) < 1e-9
profile = offset_formula(np.linspace(0, w / 2, 200), w, h)
assert np.all(np.diff(profile) < 0)

# Logarithmic sensitivities by finite differences
eps = 1e-5
slope_h = (np.log(centre_formula(w, h * (1 + eps)))
           - np.log(centre_formula(w, h * (1 - eps)))) / (2 * eps)
slope_w = (np.log(centre_formula(w * (1 + eps), h))
           - np.log(centre_formula(w * (1 - eps), h))) / (2 * eps)
assert abs(slope_h + (1 - F**2)) < 1e-7
assert abs(slope_w - (1 - F**2)) < 1e-7

# Neglected effect: walls leaning outward; ray checked at many heights
lean_deg = 1.0
lean = np.tan(np.radians(lean_deg))
w_top = w + 2 * h * lean
F_lean = centre_formula(w_top, h)
inside = np.ones_like(ux, dtype=bool)
for z in np.linspace(h / 8, h, 8):
    inside &= np.abs(ux) * z < uz * (w / 2 + z * lean)
assert abs(direct_sum(inside) - F_lean) < GRID_TOL

# Neglected effect: diffuse re-emission from walls (floor absorbs)
r_wall = 0.2
nodes, gl = np.polynomial.legendre.leggauss(60)
zw, dz = (nodes + 1) * h / 2, gl * h / 2
first_hits = (w / 2) * zw / (2 * (w**2 / 4 + zw**2)**1.5)
kernel = w**2 / (2 * (w**2 + (zw[:, None] - zw[None, :])**2)**1.5)
hits = np.linalg.solve(np.eye(60) - r_wall * kernel * dz[None, :], first_hits)
to_opening = 0.5 * (1 - (h - zw) / np.hypot(h - zw, w))
F_wall = F + 2 * r_wall * np.sum(dz * hits * to_opening)
assert abs(F + 2 * np.sum(dz * first_hits) - 1) < 1e-8

rng = np.random.default_rng(7)
n_fly = 1_000_000


def cosine_flight(n):
    s = rng.random(n)
    return np.sqrt(1 - s), np.sqrt(s) * np.cos(2 * np.pi * rng.random(n))


normal, tangent = cosine_flight(n_fly)
z_hit = (w / 2) * normal / np.abs(tangent)
escaped = np.count_nonzero(z_hit >= h)
z_hit = z_hit[z_hit < h]
while z_hit.size:
    z_hit = z_hit[rng.random(z_hit.size) < r_wall]
    normal, tangent = cosine_flight(z_hit.size)
    z_hit = z_hit + w * tangent / normal
    escaped += np.count_nonzero(z_hit >= h)
    z_hit = z_hit[(z_hit > 0) & (z_hit < h)]
F_wall_random = escaped / n_fly
assert abs(F_wall_random - F_wall) < 2e-3  # over four standard errors

# Neglected effect: uniform vertical field; gain = energy gained (eV)
# Such a field needs a wall potential that varies linearly with height;
# grounded conducting walls give a different field and a different F
energy = 3.0


def field_escape(gain, width):
    final_sq = uz**2 + gain / energy
    flight = 2 * h / (uz + np.sqrt(np.maximum(final_sq, 0)))
    return direct_sum((final_sq > 0) & (np.abs(ux) * flight < width / 2))


floor_volt = 1.0
# Without walls only the energy barrier acts; grid edge is one theta step
assert abs(field_escape(-floor_volt, 1e12) - (1 - floor_volt / energy)) < 1e-3
time_quad = quad(lambda z: 1 / np.sqrt(0.81 - z / (h * energy)), 0, h)[0]
assert abs(time_quad - 2 * h / (0.9 + np.sqrt(0.81 - 1 / energy))) < 1e-5
F_charged = field_escape(-floor_volt, w)
pull_kv_mm = 1.0
pull_v_nm = pull_kv_mm * 1e6 * 1e-9
pull_volt = pull_v_nm * w / np.pi
F_pull = field_escape(pull_volt, w)

# Neglected effect: finite trench length
length = 5000.0
F_finite = dblquad(lambda y, x: h**2 / (np.pi * (x*x + y*y + h*h)**2),
                   -w / 2, w / 2, -length / 2, length / 2)[0]
box = (np.abs(ux) * h < uz * w / 2) & (np.abs(uy) * h < uz * length / 2)
assert abs(direct_sum(box) - F_finite) < GRID_TOL

# Fresnel length, and F for an opening narrowed by it on each side
# (a geometric comparison, not an estimate or bound for wave effects)
wavelength = const.h / np.sqrt(2 * const.m_e * energy * const.e) * 1e9
fresnel = np.sqrt(wavelength * h)
F_fresnel = centre_formula(w - 2 * fresnel, h)


def change(value):
    return 100 * (value / F - 1)


print(f"Trench width w: {w:.0f} nm")
print(f"Trench depth h: {h:.0f} nm")
print(f"Half width w/2: {w/2:.0f} nm")
print(f"Distance floor centre to top edge: {np.hypot(w/2, h):.0f} nm")
print(f"Limiting projected angle: {np.degrees(a_max):.2f} degrees")
print(f"Escape fraction F, formula: {F:.4f}")
print(f"Escape fraction F, direct sum: {F_sum:.4f}")
print(f"Escape fraction F: {100*F:.1f} percent")
print(f"Fraction absorbed by walls: {1-F:.4f}")
print(f"Deep-trench estimate w/(2h): {deep:.4f}")
print(f"Deep-trench estimate, excess over F: {change(deep):.1f} percent")
print(f"Isotropic emission instead: {F_iso:.4f}")
print(f"Off-centre position x: {x_off:.0f} nm")
print(f"Escape fraction at that x: {F_off:.4f}")
print(f"Escape fraction, floor average: {F_mean:.4f}")
print(f"Floor average relative to F: {change(F_mean):+.1f} percent")
print(f"d ln F / d ln h: {slope_h:.4f}")
print(f"d ln F / d ln w: {slope_w:.4f}")
print(f"Wall lean, outward: {lean_deg:.1f} degree")
print(f"Top width with lean: {w_top:.1f} nm")
print(f"F with lean: {F_lean:.4f} ({change(F_lean):+.1f} percent)")
print(f"Wall re-emission probability: {r_wall:.1f}")
print(f"F with re-emission: {F_wall:.4f} ({change(F_wall):+.1f} percent)")
print(f"Same by random flights: {F_wall_random:.4f}")
print(f"Electron energy for estimates: {energy:.1f} eV")
print(f"Positive floor voltage: {floor_volt:.1f} V")
print(f"F, charged floor, uniform field: {F_charged:.3f} ({change(F_charged):+.1f} percent)")
print(f"Extraction field: {pull_kv_mm:.1f} kV/mm")
print(f"Voltage scale in opening: {pull_volt:.2f} V")
print(f"F with extraction: {F_pull:.3f} ({change(F_pull):+.1f} percent)")
print(f"Finite trench length: {length:.0f} nm")
print(f"F, finite length: {F_finite:.4f} ({change(F_finite):+.1f} percent)")
print(f"Electron wavelength: {wavelength:.3f} nm")
print(f"Fresnel length: {fresnel:.1f} nm")
print(f"F, opening narrowed by Fresnel length each side: {F_fresnel:.4f}")
print(f"Change in F from this narrowing: {change(F_fresnel):+.1f} percent")
print("success")
```

Running it gives:

```
Trench width w: 700 nm
Trench depth h: 1200 nm
Half width w/2: 350 nm
Distance floor centre to top edge: 1250 nm
Limiting projected angle: 16.26 degrees
Escape fraction F, formula: 0.2800
Escape fraction F, direct sum: 0.2800
Escape fraction F: 28.0 percent
Fraction absorbed by walls: 0.7200
Deep-trench estimate w/(2h): 0.2917
Deep-trench estimate, excess over F: 4.2 percent
Isotropic emission instead: 0.1807
Off-centre position x: 200 nm
Escape fraction at that x: 0.2703
Escape fraction, floor average: 0.2703
Floor average relative to F: -3.4 percent
d ln F / d ln h: -0.9216
d ln F / d ln w: 0.9216
Wall lean, outward: 1.0 degree
Top width with lean: 741.9 nm
F with lean: 0.2953 (+5.5 percent)
Wall re-emission probability: 0.2
F with re-emission: 0.3076 (+9.9 percent)
Same by random flights: 0.3078
Electron energy for estimates: 3.0 eV
Positive floor voltage: 1.0 V
F, charged floor, uniform field: 0.220 (-21.4 percent)
Extraction field: 1.0 kV/mm
Voltage scale in opening: 0.22 V
F with extraction: 0.289 (+3.3 percent)
Finite trench length: 5000 nm
F, finite length: 0.2694 (-3.8 percent)
Electron wavelength: 0.708 nm
Fresnel length: 29.1 nm
F, opening narrowed by Fresnel length each side: 0.2583
Change in F from this narrowing: -7.7 percent
success
```
